# Localized Mode of a Light Atom in a Monatomic Harmonic Chain: a program that tests the result

```python
"""
Result under test: in an infinite harmonic chain (mass M, nearest-neighbour
spring K) one atom of mass (1-e)M, 0<e<1, gives exactly one localized mode,
    omega_L = omega_m / sqrt(1 - e^2),   omega_m = 2 sqrt(K/M),
with displacements u_n = u_0 (-lam)^|n|, lam = (1-e)/(1+e), and a share
2e/(1+e) of the kinetic energy on the defect atom.
Symbols: e = relative mass deficit, s = (omega/omega_m)^2, n = site number.
The example is a rough chain model of a titanium atom in zirconium.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import i0e


def chain_modes(e, defect_spring=1.0, second_spring=0.0, sites=400):
    """Periodic chain, defect at site 0; returns s and mass-weighted vectors."""
    stiffness = np.zeros((sites, sites))
    for i in range(sites):
        for step in (1, 2):
            j = (i + step) % sites
            if step == 1:
                k = defect_spring if 0 in (i, j) else 1.0
            else:
                k = second_spring
            stiffness[i, i] += k
            stiffness[j, j] += k
            stiffness[i, j] -= k
            stiffness[j, i] -= k
    masses = np.ones(sites)
    masses[0] = 1.0 - e
    root = np.sqrt(masses)
    values, vectors = eigh(stiffness / np.outer(root, root))
    return values / 4.0, vectors, root


def chain_average(s):
    """Band average of s/(s - sin^2(q/2)) by quadrature."""
    return quad(lambda q: s / (s - np.sin(q / 2) ** 2), 0, np.pi,
                limit=200)[0] / np.pi


# --- chain: diagonalization against the derived formulas ---
print("Chain test: e, omega_L/omega_m diagonalized, formula")
for e in (0.1, 0.3, 0.5, 0.8):
    s, vec, root = chain_modes(e)
    lam = (1 - e) / (1 + e)
    assert np.sum(s > 1 + 1e-9) == 1
    assert abs(s[-1] * (1 - e**2) - 1) < 1e-9
    u = vec[:, -1] / root
    u = u / u[0]
    for n in range(1, 6):
        assert abs(u[n] - (-lam) ** n) < 1e-7
        assert abs(u[-n] - (-lam) ** n) < 1e-7
    assert abs(vec[0, -1] ** 2 - 2 * e / (1 + e)) < 1e-7
    print(f"  {e:.1f}  {np.sqrt(s[-1]):.6f}  {1/np.sqrt(1-e**2):.6f}")

# a heavier atom must not push any mode above the band
s_heavy = chain_modes(-0.5)[0]
assert s_heavy[-1] <= 1 + 1e-10
print(f"Heavy atom, e=-0.5: highest omega/omega_m = {np.sqrt(s_heavy[-1]):.6f}")

# very light atom: frequency approaches that between fixed neighbours
e_light = 0.99
s_light = chain_modes(e_light)[0][-1]
s_fixed = 2 / (1 - e_light) / 4
assert abs(s_light / s_fixed - 1) < 0.01
print(f"e=0.99: omega_L / fixed-neighbour omega = {np.sqrt(s_light/s_fixed):.5f}")

# band average by quadrature, and the mode condition solved with it
for s_test in (1.05, 1.5, 4.0):
    assert abs(chain_average(s_test) - np.sqrt(s_test / (s_test - 1))) < 1e-7
for e in (0.3, 0.6, 0.9):
    s_root = brentq(lambda s: e * chain_average(s) - 1, 1.01, 50)
    assert abs(s_root - 1 / (1 - e**2)) < 1e-6

# --- worked example ---
mass_host_u, mass_defect_u = 91.224, 47.867   # standard atomic weights
spring = 50.0                                # N/m, rough
spacing_nm = 0.32                            # rough
temperature = 300.0                          # K
morse_range = 15e9                           # 1/m, rough
meV = 1e-3 * const.e
M = mass_host_u * const.atomic_mass
M_defect = mass_defect_u * const.atomic_mass
e = 1 - M_defect / M
lam = (1 - e) / (1 + e)
omega_top = 2 * np.sqrt(spring / M)
E_top = const.hbar * omega_top / meV
omega_loc = omega_top / np.sqrt(1 - e**2)
E_loc = const.hbar * omega_loc / meV
to_wavenumber = meV / (const.h * const.c * 100)
s_example, vec, root = chain_modes(e)
assert abs(E_top * np.sqrt(s_example[-1]) / E_loc - 1) < 1e-9
share = 2 * e / (1 + e)
assert abs(vec[0, -1] ** 2 - share) < 1e-7
kT = const.k * temperature / meV
thermal = 1 / np.tanh(E_loc / (2 * kT))
zero_rms = np.sqrt(share * const.hbar / (2 * M_defect * omega_loc))
warm_rms = zero_rms * np.sqrt(thermal)

print(f"Host mass (Zr) = {mass_host_u:.3f} u")
print(f"Defect mass (Ti) = {mass_defect_u:.3f} u")
print(f"Spring K = {spring:.0f} N/m (rough)")
print(f"Spacing a = {spacing_nm:.2f} nm (rough)")
print(f"Mass deficit e = {e:.4f}")
print(f"Band top = {E_top:.2f} meV = {E_top*to_wavenumber:.1f} cm^-1")
print(f"omega_L/omega_m = {omega_loc/omega_top:.4f}")
print(f"Local mode = {E_loc:.2f} meV = {E_loc*to_wavenumber:.1f} cm^-1")
print(f"Local mode above band top = {E_loc-E_top:.2f} meV")
print(f"lam = {lam:.4f}")
print(f"u_1/u_0 = {-lam:.4f}, u_2/u_0 = {lam**2:.4f}, u_3/u_0 = {-lam**3:.4f}")
print(f"Amplitude decay length = {spacing_nm/np.log(1/lam):.3f} nm")
print(f"Kinetic-energy share of defect = {share:.4f}")
print(f"Temperature = {temperature:.0f} K, kT = {kT:.2f} meV")
print(f"Defect rms displacement, local mode only, 0 K = {zero_rms*1e12:.2f} pm")
print(f"Same at 300 K = {warm_rms*1e12:.2f} pm")
print(f"300 K rms / spacing = {100*warm_rms*1e9/spacing_nm:.2f} %")


# --- neglected effect: three dimensions (scalar simple-cubic lattice) ---
def cubic_average(s):
    """Band average of s/(s-x), x=(omega_q/omega_m)^2, by a Bessel integral."""
    shift = 2 * s - 2
    f = lambda t: np.exp(-shift * t) * i0e(t / 3) ** 3
    total = quad(f, 0, 50, limit=200)[0] + quad(f, 50, np.inf, limit=200)[0]
    return 2 * s * total


def cubic_supercell(e, side=10):
    """Top mode of a periodic cubic supercell: s and weight on the defect."""
    count = side**3
    identity = np.eye(count).reshape(side, side, side, count)
    stiffness = 6 * np.eye(count)
    for axis in range(3):
        for step in (1, -1):
            stiffness -= np.roll(identity, step, axis=axis).reshape(count, count)
    root = np.ones(count)
    root[0] = np.sqrt(1 - e)
    value, vector = eigh(stiffness / np.outer(root, root),
                         subset_by_index=[count - 1, count - 1])
    return value[0] / 12, vector[0, 0] ** 2


e_threshold = 1 / cubic_average(1.0)
assert e > e_threshold
s_cubic = brentq(lambda s: e * cubic_average(s) - 1, 1 + 1e-6, 5)
s_cell, weight_cell = cubic_supercell(e)
assert abs(s_cell - s_cubic) < 1e-4 and weight_cell > 0.3
e_weak = 0.2
s_weak, weight_weak = cubic_supercell(e_weak)
assert e_weak < e_threshold and s_weak - 1 < 2e-3 and weight_weak < 0.05
E_cubic = E_top * np.sqrt(s_cubic)
print(f"Cubic lattice: smallest e for a local mode = {e_threshold:.4f}")
print(f"Cubic lattice: local mode = {E_cubic:.2f} meV")
print(f"Cubic minus chain = {E_cubic-E_loc:.2f} meV")
print(f"Cubic supercell: defect weight at example e = {weight_cell:.3f}")
print(f"Cubic supercell: defect weight at e=0.2 = {weight_weak:.4f}")

# --- neglected effects: changed springs and second neighbours ---
for factor in (0.8, 1.2):
    s_changed = chain_modes(e, defect_spring=factor)[0][-1]
    assert s_changed > 1
    E_changed = E_top * np.sqrt(s_changed)
    print(f"Defect springs {factor:.1f} K: local mode = {E_changed:.2f} meV")
pure_top = chain_modes(0.0, second_spring=0.1)[0][-1]
assert abs(pure_top - 1) < 1e-9   # the band top itself does not move
E_second = E_top * np.sqrt(chain_modes(e, second_spring=0.1)[0][-1])
print(f"Second-neighbour springs 0.1 K: local mode = {E_second:.2f} meV")

# --- anharmonic springs, defect between fixed neighbours only ---
# These upward shifts are not those of the chain. In a chain that is free to
# expand, the cubic terms outweigh the quartic rise and the local mode moves
# down, by a little over 1 meV at 300 K for the values used here.
x = np.linspace(-80e-12, 80e-12, 4001)
dx = x[1] - x[0]
kinetic = const.hbar**2 / (2 * M_defect * dx**2) / meV


def cage_levels(potential_joule):
    return eigh_tridiagonal(2 * kinetic + potential_joule / meV,
                            -kinetic * np.ones(len(x) - 1),
                            eigvals_only=True, select="i", select_range=(0, 19))


omega_cage = np.sqrt(2 * spring / M_defect)
E_cage = const.hbar * omega_cage / meV
harmonic = cage_levels(spring * x**2)
assert abs((harmonic[1] - harmonic[0]) / E_cage - 1) < 1e-4
depth = spring / (2 * morse_range**2)
morse = depth * ((1 - np.exp(-morse_range * x)) ** 2
                 + (1 - np.exp(morse_range * x)) ** 2)
levels = cage_levels(morse)
gaps = np.diff(levels)
shift_cold = gaps[0] - (harmonic[1] - harmonic[0])
variance = const.hbar / (2 * M_defect * omega_cage)
shift_first_order = 7 * spring * morse_range**2 * variance**2 / meV
assert abs(shift_cold / shift_first_order - 1) < 0.1
population = np.exp(-(levels - levels[0]) / kT)
strength = np.arange(1, len(levels)) * (population[:-1] - population[1:])
shift_warm = np.sum(strength * gaps) / np.sum(strength) - E_cage
print(f"Morse range parameter = {morse_range*1e-9:.0f} nm^-1 (rough)")
print(f"Morse well depth per spring = {depth/const.e:.3f} eV")
print(f"Fixed-neighbour harmonic energy = {E_cage:.2f} meV")
print(f"Fixed-neighbour anharmonic shift, 0 K = {shift_cold:.3f} meV")
print(f"Fixed-neighbour anharmonic shift, first-order theory = {shift_first_order:.3f} meV")
print(f"Fixed-neighbour anharmonic shift, 300 K mean = {shift_warm:.3f} meV")

print("finished without a failed check")
```

Running it gives:

```
Chain test: e, omega_L/omega_m diagonalized, formula
  0.1  1.005038  1.005038
  0.3  1.048285  1.048285
  0.5  1.154701  1.154701
  0.8  1.666667  1.666667
Heavy atom, e=-0.5: highest omega/omega_m = 0.999992
e=0.99: omega_L / fixed-neighbour omega = 1.00251
Host mass (Zr) = 91.224 u
Defect mass (Ti) = 47.867 u
Spring K = 50 N/m (rough)
Spacing a = 0.32 nm (rough)
Mass deficit e = 0.4753
Band top = 23.92 meV = 192.9 cm^-1
omega_L/omega_m = 1.1366
Local mode = 27.18 meV = 219.2 cm^-1
Local mode above band top = 3.27 meV
lam = 0.3557
u_1/u_0 = -0.3557, u_2/u_0 = 0.1265, u_3/u_0 = -0.0450
Amplitude decay length = 0.310 nm
Kinetic-energy share of defect = 0.6443
Temperature = 300 K, kT = 25.85 meV
Defect rms displacement, local mode only, 0 K = 3.22 pm
Same at 300 K = 4.63 pm
300 K rms / spacing = 1.45 %
Cubic lattice: smallest e for a local mode = 0.3297
Cubic lattice: local mode = 25.27 meV
Cubic minus chain = -1.92 meV
Cubic supercell: defect weight at example e = 0.686
Cubic supercell: defect weight at e=0.2 = 0.0040
Defect springs 0.8 K: local mode = 24.83 meV
Defect springs 1.2 K: local mode = 29.50 meV
Second-neighbour springs 0.1 K: local mode = 27.80 meV
Morse range parameter = 15 nm^-1 (rough)
Morse well depth per spring = 0.694 eV
Fixed-neighbour harmonic energy = 23.35 meV
Fixed-neighbour anharmonic shift, 0 K = 0.170 meV
Fixed-neighbour anharmonic shift, first-order theory = 0.172 meV
Fixed-neighbour anharmonic shift, 300 K mean = 0.391 meV
finished without a failed check
```
